# ΔSCF versus Kohn–Sham gaps of large insulating clusters with semilocal functionals: a program that tests the result

```python
# Result under test (Hartree atomic units).
# Delta = E(N+1)+E(N-1)-2E(N) - (e_L - e_H) for a semilocal functional with delocalised H, L.
# Exactly Delta is an integral of frontier eigenvalues over fractional occupation f; to second
# order Delta = (kappa_L+kappa_H)/2, kappa = <rho|(1-F chi_s)^-1 F|rho>, F = Hartree+xc kernel.
# Sphere of radius R, dielectric constant eps inside, eps_out outside, enclosed charge Q(x), x=r/R:
#   kappa = Q(1)^2/(eps_out R) + (1/(eps R)) int_0^1 Q^2/x^2 dx,
#   Delta = 1/(eps_out R) + [g(lam_e)+g(lam_h)]/(eps R),  lam = m R/eps,
# g decreases from (c-1)/2 to 0 as lam^(-1/3), c = 2 - Si(2pi)/pi + Si(4pi)/(2pi).
import numpy as np
from scipy import fft, constants
from scipy.integrate import quad
from scipy.special import sici
from scipy.linalg import eigh_tridiagonal
from pyscf import gto, dft
from pyscf.scf import hf, _response_functions
hf.MUTE_CHKFILE = True
EV = constants.physical_constants['Hartree energy in eV'][0]
pi = np.pi

def pcg(A, b, diag, tol):
    x = np.zeros_like(b); r = b.copy(); z = r/diag; p = z.copy(); rz = np.sum(r*z)
    bn = np.linalg.norm(b)
    for _ in range(200):
        if np.linalg.norm(r) <= tol*bn:
            return x
        Ap = A(p); a = rz/np.sum(p*Ap); x += a*p; r -= a*Ap
        z = r/diag; rz_new = np.sum(r*z); p = z + (rz_new/rz)*p; rz = rz_new
    raise AssertionError('CG not converged')

# ---------- LSDA/STO-3G (H2)_n chains with fractional occupations ----------
def uks(mol, grids, n, hole, elec, dm0, tight):
    mf = dft.UKS(mol); mf.xc = 'lda,vwn'; mf.grids = grids; mf.max_cycle = 150
    mf.conv_tol, mf.conv_tol_grad = (1e-11, 1e-7) if tight else (1e-9, 1e-5)
    occ = np.zeros((2, mol.nao)); occ[:, :n] = 1; occ[0, n-1] -= hole; occ[0, n] += elec
    mf.get_occ = lambda mo_energy=None, mo_coeff=None: occ.copy()
    low = np.tril_indices(mol.nao, -1)
    mf.get_grad = lambda C, o, F=None: np.hstack(
        [((C[s].T @ F[s] @ C[s])*(o[s][None, :]-o[s][:, None]))[low] for s in (0, 1)])
    mf.kernel(dm0=dm0); assert mf.converged
    return mf

def curvature(mf, n, wH, wL):
    C, e = mf.mo_coeff, mf.mo_energy
    vind = mf.gen_response(hermi=1)
    H, L = C[0][:, n-1], C[0][:, n]
    d0 = np.array([wH*np.outer(H, H) + wL*np.outer(L, L), np.zeros((len(H), len(H)))])
    de = np.array([e[s][n:, None] - e[s][None, :n] for s in (0, 1)])
    def to_dm(U):
        d = np.array([C[s][:, n:] @ U[s] @ C[s][:, :n].T for s in (0, 1)])
        return d + d.transpose(0, 2, 1)
    proj = lambda v: np.array([C[s][:, n:].T @ v[s] @ C[s][:, :n] for s in (0, 1)])
    U = pcg(lambda U: de*U + proj(vind(to_dm(U))), -proj(vind(d0)), de, 1e-6)
    return np.sum(d0[0]*vind(d0 + to_dm(U))[0])

bond, space = 1.4, 3.0
print(f'(H2)_n chain, LSDA/STO-3G: bond {bond} bohr, spacing {space} bohr; energies in hartree')
excess = {}
for n in (2, 4, 8):
    z = [k*(bond+space) + s*bond for k in range(n) for s in (0, 1)]
    mol = gto.M(atom=[('H', (0, 0, zz)) for zz in z], unit='Bohr', basis='sto-3g', verbose=0)
    grids = dft.gen_grid.Grids(mol); grids.level = 1; grids.build()
    tight = n == 2
    m0 = uks(mol, grids, n, 0, 0, None, tight); dm = m0.make_rdm1()
    run = lambda h, el: uks(mol, grids, n, h, el, dm, tight)
    eH, eL = m0.mo_energy[0][n-1], m0.mo_energy[0][n]
    dEp, dEm, dEx = [run(*a).e_tot - m0.e_tot for a in ((0, 1), (1, 0), (1, 1))]
    kL, kH, kX = curvature(m0, n, 0, 1), curvature(m0, n, 1, 0), curvature(m0, n, -1, 1)
    D, DX = dEp + dEm - (eL-eH), dEx - (eL-eH)
    excess[n] = (D, DX)
    print(f'n={n}: KS gap {eL-eH:.4f}, DSCF gap {dEp+dEm:.4f}, Delta {D:.4f}, '
          f'kL {kL:.4f}, kH {kH:.4f}, (kL+kH)/2 {(kL+kH)/2:.4f}')
    print(f'n={n}: neutral DSCF {dEx:.4f}, excess {DX:.4f}, kappa_neutral/2 {kX/2:.4f}')
    assert abs((kL+kH)/2 - D) < 0.2*D          # second-order estimate, cubic terms omitted
    if tight:
        t, w = np.polynomial.legendre.leggauss(4); t, w = (t+1)/2, w/2
        JL = sum(wi*run(0, f).mo_energy[0][n] for f, wi in zip(t, w))
        JH = -sum(wi*run(f, 0).mo_energy[0][n-1] for f, wi in zip(t, w))
        print(f'n=2 Janak: int e_L {JL:.5f} vs dE {dEp:.5f}; -int e_H {JH:.5f} vs dE {dEm:.5f}')
        assert abs(JL-dEp) < 2e-4 and abs(JH-dEm) < 2e-4   # 4-point Gauss rule
        h = 0.02
        fd = lambda y0, y1, y2: (-3*y0 + 4*y1 - y2)/(2*h)
        fL = fd(eL, *[run(0, f).mo_energy[0][n] for f in (h, 2*h)])
        fH = -fd(eH, *[run(f, 0).mo_energy[0][n-1] for f in (h, 2*h)])
        fX = fd(eL-eH, *[np.diff(run(f, f).mo_energy[0][n-1:n+1])[0] for f in (h, 2*h)])
        print(f'n=2 finite-difference curvatures: L {fL:.4f}, H {fH:.4f}, neutral {fX:.4f}')
        assert max(abs(fL-kL), abs(fH-kH), abs(fX-kX)) < 1e-3
assert excess[8][0] < excess[4][0] < excess[2][0]
assert 0.5 < excess[8][0]/excess[4][0] < 0.8    # ln(L)/L decay of a charged chain
assert abs(excess[8][1]) < 0.4*excess[8][0]
print(f'chain ratio Delta(8)/Delta(4) = {excess[8][0]/excess[4][0]:.3f}')

# ---------- envelope constants ----------
Si2, Si4 = sici(2*pi)[0], sici(4*pi)[0]
c = 2 - Si2/pi + Si4/(2*pi); ipr = Si2 - Si4/2
shell = lambda x: 2*np.sin(pi*x)**2
pot = lambda x: quad(shell, 0, x)[0]/x + quad(lambda s: shell(s)/s, x, 1)[0]
assert abs(quad(lambda x: shell(x)*pot(x), 0, 1)[0] - c) < 1e-7
assert abs(quad(lambda x: shell(x)**2/(4*pi*x*x), 0, 1)[0] - ipr) < 1e-7
print(f'Si(2pi) {Si2:.5f}, Si(4pi) {Si4:.5f}, c {c:.5f}, (c-1)/2 {(c-1)/2:.5f}, R^3 int rho^2 {ipr:.5f}')

# ---------- atomistic screening: polarisable simple cubic lattice, spacing a = 1 ----------
eps_l = 5.0; inv_alpha = 4*pi/3*(eps_l+2)/(eps_l-1)
class Cluster:
    def __init__(s, Rc):
        s.n = 2*Rc + 1; s.M = fft.next_fast_len(2*s.n - 1, real=True)
        g = np.arange(-Rc, Rc+1.0); s.X = np.array(np.meshgrid(g, g, g, indexing='ij'))
        s.r = np.sqrt((s.X**2).sum(0)); s.mask = s.r <= Rc + 1e-9
        s.N = int(s.mask.sum()); s.R = (3*s.N/(4*pi))**(1/3)
        k = np.rint(np.fft.fftfreq(s.M)*s.M); d = np.array(np.meshgrid(k, k, k, indexing='ij'))
        r2 = (d**2).sum(0); ir = np.where(r2 > 0, 1/np.sqrt(np.maximum(r2, 1)), 0.0)
        s.V = fft.rfftn(ir); s.E = [fft.rfftn(d[a]*ir**3) for a in range(3)]
        T = {(a, b): fft.rfftn((3*d[a]*d[b] - (a == b)*r2)*ir**5) for a in range(3) for b in range(a, 3)}
        s.T = [[T[min(a, b), max(a, b)] for b in range(3)] for a in range(3)]
    def fw(s, q): return fft.rfftn(q, s=(s.M,)*3)
    def bw(s, F): return fft.irfftn(F, s=(s.M,)*3)[:s.n, :s.n, :s.n]*s.mask
    def envelope(s, R):
        q = np.where(s.r < R, np.sinc(s.r/R)**2, 0.0)*s.mask
        return q/q.sum()
    def energies(s, q):
        F = s.fw(q); bare = np.sum(q*s.bw(s.V*F)); E0 = np.array([s.bw(e*F) for e in s.E])
        def A(p):
            P = [s.fw(x) for x in p]
            return inv_alpha*p - np.array([s.bw(sum(s.T[a][b]*P[b] for b in range(3))) for a in range(3)])
        return bare, bare - np.sum(pcg(A, E0, inv_alpha, 1e-4)*E0)

cl = Cluster(3); q = cl.envelope(cl.R); X = cl.X[:, cl.mask].T; qs = q[cl.mask]
d = X[:, None] - X[None]; r = np.linalg.norm(d, axis=2); np.fill_diagonal(r, np.inf)
r2 = (d**2).sum(2)
T = (3*d[..., :, None]*d[..., None, :] - r2[..., None, None]*np.eye(3))/r[..., None, None]**5
E0 = np.einsum('ija,j->ia', d/r[..., None]**3, qs).ravel()
Amat = inv_alpha*np.eye(3*cl.N) - T.transpose(0, 2, 1, 3).reshape(3*cl.N, -1)
assert abs(qs @ (1/r) @ qs - E0 @ np.linalg.solve(Amat, E0) - cl.energies(q)[1]) < 1e-6
vac = 1 + (c-1)/eps_l
print(f'dipole lattice eps {eps_l}: kappa*R vacuum formula {vac:.4f}, c/eps {c/eps_l:.4f}, 1/eps {1/eps_l:.3f}')
for Rc in (6, 10, 14):
    cl = Cluster(Rc); q = cl.envelope(cl.R)
    bare, scr = cl.energies(q); nb, ns = cl.energies(q - cl.mask/cl.N)
    print(f'N={cl.N}, R={cl.R:.3f} a: bare*R {bare*cl.R:.4f}, kappa*R {scr*cl.R:.4f}, '
          f'neutral (1s minus uniform) screened/bare {ns/nb:.4f}')
    assert abs(scr*cl.R/vac - 1) < 0.6/cl.R     # surface layer of relative weight a/R
    assert abs(ns/nb - 1/eps_l) < 0.4/cl.R
Rin = 7.0; emb = cl.energies(cl.envelope(Rin))[1]
emb_f = c/(eps_l*Rin) + (1-1/eps_l)/cl.R
print(f'charge R={Rin} a inside dielectric R_out={cl.R:.3f} a: kappa {emb:.4f}/a, '
      f'formula {emb_f:.4f}/a, vacuum value {vac/Rin:.4f}/a')
assert abs(emb/emb_f - 1) < 0.06

# ---------- self-consistent envelope: e(lam) = min [ int u'^2/2 + (lam/2) int Q^2/x^2 ] ----------
eps, me, mh, gap_bulk, dens = 10.0, 0.2, 0.5, 0.04, 0.03
radii = (20.0, 40.0, 80.0, 160.0, 320.0)
ng = 400; hx = 1/(ng+1); x = hx*np.arange(1, ng+1)
off = -0.5/hx**2*np.ones(ng-1); dia = np.ones(ng)/hx**2
H0 = np.diag(dia) + np.diag(off, 1) + np.diag(off, -1)
K = hx*(1/np.maximum.outer(x, x) - 1)
e0 = eigh_tridiagonal(dia, off, select='i', select_range=(0, 0))[0][0]
assert abs(e0 - pi**2/2) < 1e-4
lams = sorted({0.01} | {2.0**(j/2) for j in range(0, 29)} | {m*R/eps for m in (me, mh) for R in radii})
u, mu, g = np.sqrt(2)*np.sin(pi*x), e0, {}
for lam in lams:
    for it in range(40):
        v = lam*(K @ u**2)
        J = np.zeros((ng+1, ng+1))
        J[:ng, :ng] = H0 + np.diag(v - mu) + 2*lam*u[:, None]*K*u[None, :]
        J[:ng, ng] = -u; J[ng, :ng] = hx*u
        step = np.linalg.solve(J, -np.append(H0 @ u + (v-mu)*u, (hx*u @ u - 1)/2))
        u = u + step[:ng]; mu += step[ng]
        if np.abs(step[:ng]).max() < 1e-9: break
    else:
        raise AssertionError('Newton not converged')
    v = lam*(K @ u**2)
    low = eigh_tridiagonal(dia + v, off, select='i', select_range=(0, 0))[0][0]
    assert abs(low - mu) < 1e-6*mu              # occupied envelope is the lowest state
    g[lam] = (hx*u @ H0 @ u + 0.5*hx*(u**2) @ v - e0)/lam
gv = np.array([g[l] for l in lams])
assert abs(g[0.01] - (c-1)/2) < 1e-3
assert np.all(np.diff(gv) < 1e-9) and gv[-1] > 0 and gv[-1] < 0.15*gv[0]
slope = np.log(g[2.0**14]/g[2.0**12])/np.log(4)
assert abs(slope + 1/3) < 0.04                  # curvature corrections of order lam^(-1/3)
print('g(lam): ' + ', '.join(f'{l:g}: {g[l]:.4f}' for l in (0.01, 1.0, 16.0, 256.0, 4096.0, 16384.0)))
print(f'log slope of g between lam 4096 and 16384: {slope:.3f}')

# ---------- local kernel ----------
half = np.array([dens/2])
fx = dft.libxc.eval_xc('lda,', (half, half), spin=1, deriv=2)[2][0][0, 0]
fxc = dft.libxc.eval_xc('lda,vwn', (half, half), spin=1, deriv=2)[2][0][0, 0]
assert abs(fx + (6/pi)**(1/3)/3*(dens/2)**(-2/3)) < 1e-8*abs(fx)

# ---------- worked example ----------
print(f'model: eps {eps}, m_e {me}, m_h {mh}, bulk KS gap {gap_bulk} Ha, density {dens} bohr^-3')
print(f'eps/m_e {eps/me:.1f} bohr, eps/m_h {eps/mh:.1f} bohr; f_x^aa {fx:.3f}, f_xc^aa {fxc:.3f} Ha bohr^3')
print('R(bohr) confinement Delta_vac Delta_matched xc_term (hartree)  R*Delta_vac  eps*R*Delta_matched')
for R in radii:
    gs = g[me*R/eps] + g[mh*R/eps]
    Dv, Dm = 1/R + gs/(eps*R), (1+gs)/(eps*R)
    print(f'{R:6.0f} {pi**2/(2*R*R)*(1/me+1/mh):.6f} {Dv:.6f} {Dm:.6f} {fxc*ipr/R**3:.2e}'
          f'  {R*Dv:.4f}  {eps*R*Dm:.4f}')
R = 40.0; le, lh = me*R/eps, mh*R/eps
conf = pi**2/(2*R*R)*(1/me + 1/mh); inner = (g[le]+g[lh])/(eps*R)
Dv, Dm = 1/R + inner, 1/(eps*R) + inner
print(f'R = {R} bohr: lam_e {le:.2f}, lam_h {lh:.2f}, g_e {g[le]:.4f}, g_h {g[lh]:.4f}')
print(f'cluster KS gap {gap_bulk+conf:.5f} Ha = {(gap_bulk+conf)*EV:.3f} eV (confinement {conf:.5f} Ha)')
print(f'surface term 1/R {1/R:.5f} Ha, 1/(eps R) {1/(eps*R):.5f} Ha, interior term {inner:.5f} Ha')
print(f'vacuum bounds {1/R:.5f} to {1/R+(c-1)/(eps*R):.5f} Ha; matched {1/(eps*R):.5f} to {c/(eps*R):.5f} Ha')
print(f'Delta vacuum {Dv:.5f} Ha = {Dv*EV:.3f} eV; matched {Dm:.5f} Ha = {Dm*EV:.3f} eV; ratio {Dv/Dm:.2f}')
print(f'xc term f_xc int rho^2 = {fxc*ipr/R**3:.2e} Ha')
print(f'DSCF gap vacuum {gap_bulk+conf+Dv:.5f} Ha = {(gap_bulk+conf+Dv)*EV:.3f} eV')
print(f'DSCF gap matched {gap_bulk+conf+Dm:.5f} Ha = {(gap_bulk+conf+Dm)*EV:.3f} eV')
print(f'bulk KS gap {gap_bulk*EV:.3f} eV')
print('no test failed')
```

Output:

```
(H2)_n chain, LSDA/STO-3G: bond 1.4 bohr, spacing 3.0 bohr; energies in hartree
n=2: KS gap 0.6146, DSCF gap 0.9980, Delta 0.3834, kL 0.3679, kH 0.3941, (kL+kH)/2 0.3810
n=2: neutral DSCF 0.6099, excess -0.0047, kappa_neutral/2 -0.0049
n=2 Janak: int e_L 0.48766 vs dE 0.48766; -int e_H 0.51035 vs dE 0.51035
n=2 finite-difference curvatures: L 0.3679, H 0.3941, neutral -0.0099
n=4: KS gap 0.5305, DSCF gap 0.7999, Delta 0.2694, kL 0.2712, kH 0.2865, (kL+kH)/2 0.2788
n=4: neutral DSCF 0.5281, excess -0.0024, kappa_neutral/2 -0.0025
n=8: KS gap 0.4900, DSCF gap 0.6695, Delta 0.1795, kL 0.1933, kH 0.2016, (kL+kH)/2 0.1974
n=8: neutral DSCF 0.4887, excess -0.0013, kappa_neutral/2 -0.0014
chain ratio Delta(8)/Delta(4) = 0.666
Si(2pi) 1.41815, Si(4pi) 1.49216, c 1.78607, (c-1)/2 0.39304, R^3 int rho^2 0.67207
dipole lattice eps 5.0: kappa*R vacuum formula 1.1572, c/eps 0.3572, 1/eps 0.200
N=925, R=6.044 a: bare*R 1.7341, kappa*R 1.1159, neutral (1s minus uniform) screened/bare 0.1507
N=4169, R=9.984 a: bare*R 1.7670, kappa*R 1.1382, neutral (1s minus uniform) screened/bare 0.1831
N=11513, R=14.008 a: bare*R 1.7764, kappa*R 1.1462, neutral (1s minus uniform) screened/bare 0.1916
charge R=7.0 a inside dielectric R_out=14.008 a: kappa 0.1047/a, formula 0.1081/a, vacuum value 0.1653/a
g(lam): 0.01: 0.3930, 1: 0.3861, 16: 0.3185, 256: 0.1582, 4096: 0.0622, 16384: 0.0387
log slope of g between lam 4096 and 16384: -0.343
model: eps 10.0, m_e 0.2, m_h 0.5, bulk KS gap 0.04 Ha, density 0.03 bohr^-3
eps/m_e 50.0 bohr, eps/m_h 20.0 bohr; f_x^aa -6.800, f_xc^aa -6.042 Ha bohr^3
R(bohr) confinement Delta_vac Delta_matched xc_term (hartree)  R*Delta_vac  eps*R*Delta_matched
    20 0.086359 0.053881 0.008881 -5.08e-04  1.0776  1.7763
    40 0.021590 0.026918 0.004418 -6.34e-05  1.0767  1.7670
    80 0.005397 0.013437 0.002187 -7.93e-06  1.0750  1.7499
   160 0.001349 0.006700 0.001075 -9.91e-07  1.0720  1.7204
   320 0.000337 0.003336 0.000523 -1.24e-07  1.0674  1.6740
R = 40.0 bohr: lam_e 0.80, lam_h 2.00, g_e 0.3874, g_h 0.3796
cluster KS gap 0.06159 Ha = 1.676 eV (confinement 0.02159 Ha)
surface term 1/R 0.02500 Ha, 1/(eps R) 0.00250 Ha, interior term 0.00192 Ha
vacuum bounds 0.02500 to 0.02697 Ha; matched 0.00250 to 0.00447 Ha
Delta vacuum 0.02692 Ha = 0.732 eV; matched 0.00442 Ha = 0.120 eV; ratio 6.09
xc term f_xc int rho^2 = -6.34e-05 Ha
DSCF gap vacuum 0.08851 Ha = 2.408 eV
DSCF gap matched 0.06601 Ha = 1.796 eV
bulk KS gap 1.088 eV
no test failed
```
